# Direct neutral flux to the floor of trenches and holes: test program

```python
"""
Result under test: direct isotropic neutral flux, averaged over the floor and
divided by the flux on an open flat wafer, for a feature of aspect ratio A:
    infinite trench  T = sqrt(1 + A^2) - A       (A = depth / width)
    circular hole    H = T^2                     (A = depth / diameter)
Direct means: straight flight from the mouth to the floor, no wall contact.
Lengths inside the functions are in units of the width or diameter.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def trench_formula(A):
    return 1.0 / (np.sqrt(1.0 + A * A) + A)   # same value, no cancellation


def hole_formula(A):
    return trench_formula(A) ** 2


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def transfer_kernel(distance_squared, A):
    """cos * cos / (pi r^2) between points of two parallel planes."""
    return A**2 / (np.pi * (distance_squared + A**2) ** 2)


def local_trench(x, A):
    """Flux at floor positions x, integrated over the whole trench mouth."""
    xm, wm = gauss(-0.5, 0.5, 48)
    v, wv = gauss(-np.pi / 2, np.pi / 2, 96)
    y, dy = A * np.tan(v), A / np.cos(v) ** 2
    d2 = (x[:, None, None] - xm[None, :, None]) ** 2 + y**2
    return np.einsum("ijk,j,k->i", transfer_kernel(d2, A), wm, wv * dy)


def local_hole(r, A):
    """Flux at floor radii r, integrated over the circular mouth."""
    rm, wm = gauss(0.0, 0.5, 48)
    phi = 2 * np.pi * np.arange(128) / 128
    d2 = (r[:, None, None] ** 2 + rm[None, :, None] ** 2
          - 2 * r[:, None, None] * rm[None, :, None] * np.cos(phi))
    ring = transfer_kernel(d2, A).sum(axis=2) * 2 * np.pi / 128
    return ring @ (wm * rm)


def average_trench(A, floor=1.0):
    x, w = gauss(-floor / 2, floor / 2, 48)
    return np.sum(w * local_trench(x, A)) / floor


def average_hole(A, floor=1.0):
    r, w = gauss(0.0, floor / 2, 48)
    return np.sum(w * 2 * r * local_hole(r, A)) / (floor / 2) ** 2


def rectangle_by_overlap(A, length):
    """Direct flux for a 1 x length opening, from overlap of shifted copies."""
    x, wx = gauss(0.0, 1.0, 64)
    v, wv = gauss(0.0, np.arctan(length / A), 200)
    y, dy = A * np.tan(v), A / np.cos(v) ** 2
    k = transfer_kernel(x[:, None] ** 2 + y**2, A)
    return 4 * np.einsum("ij,i,j->", k, wx * (1 - x), wv * dy * (1 - y / length))


def square_by_surfaces(A):
    """Direct flux for a square hole from the integral over both faces."""
    q, w = gauss(-0.5, 0.5, 24)
    d2 = ((q[:, None] - q) ** 2).ravel()
    ww = np.outer(w, w).ravel()
    return ww @ transfer_kernel(d2[:, None] + d2, A) @ ww


def cosine_directions(normals):
    u = rng.normal(size=normals.shape)
    u /= np.linalg.norm(u, axis=1)[:, None]
    d = normals + u
    return d / np.linalg.norm(d, axis=1)[:, None]


def follow_atoms(shape, A, react_wall, react_floor, number):
    """Mean floor and wall arrivals per entering atom, each with its
    standard error; atoms that do not react leave again diffusely."""
    p = np.zeros((number, 3))
    if shape == "hole":
        r = 0.5 * np.sqrt(rng.random(number))
        a = 2 * np.pi * rng.random(number)
        p[:, 0], p[:, 1] = r * np.cos(a), r * np.sin(a)
    else:
        p[:, 0] = rng.random(number) - 0.5
    d = cosine_directions(np.tile([0.0, 0.0, 1.0], (number, 1)))
    ident = np.arange(number)
    floor_hits, wall_hits = np.zeros(number), np.zeros(number)
    while len(ident):
        if shape == "hole":
            a = d[:, 0] ** 2 + d[:, 1] ** 2
            b = p[:, 0] * d[:, 0] + p[:, 1] * d[:, 1]
            c = p[:, 0] ** 2 + p[:, 1] ** 2 - 0.25
            t_wall = (-b + np.sqrt(np.maximum(b * b - a * c, 0))) / a
        else:
            t_wall = (0.5 * np.sign(d[:, 0]) - p[:, 0]) / d[:, 0]
        down = d[:, 2] > 0
        t_end = np.where(down, A - p[:, 2], -p[:, 2]) / d[:, 2]
        wall = t_wall < t_end
        floor = ~wall & down
        wall_hits[ident[wall]] += 1
        floor_hits[ident[floor]] += 1
        chance = rng.random(len(ident))
        stay = (wall & (chance >= react_wall)) | (floor & (chance >= react_floor))
        p = (p + np.minimum(t_wall, t_end)[:, None] * d)[stay]
        wall, ident = wall[stay], ident[stay]
        normals = np.zeros_like(p)
        normals[~wall, 2] = -1.0
        if shape == "hole":
            radius = np.hypot(p[wall, 0], p[wall, 1])
            normals[wall, :2] = -p[wall, :2] / radius[:, None]
        else:
            normals[wall, 0] = -np.sign(p[wall, 0])
        d = cosine_directions(normals)
    root = np.sqrt(number)
    return (floor_hits.mean(), floor_hits.std() / root,
            wall_hits.mean(), wall_hits.std() / root)


# ---- closed formulas against integration over mouth and floor ----
A_trench_10 = (1 / 0.1 - 0.1) / 2
A_hole_10 = (1 / np.sqrt(0.1) - np.sqrt(0.1)) / 2
largest_error = 0.0
for A in (0.5, 1.0, 2.0, 5.0, 10.0, 20.0):
    for numeric, formula in ((average_trench(A), trench_formula(A)),
                             (average_hole(A), hole_formula(A))):
        largest_error = max(largest_error, abs(numeric / formula - 1))
assert largest_error < 1e-8
assert abs(average_trench(A_trench_10) - 0.1) < 1e-8
assert abs(average_hole(A_hole_10) - 0.1) < 1e-8

# ---- angular laws from a Maxwellian gas crossing a plane ----
vx, vy, vz = rng.normal(size=(3, 400000))
weight = np.abs(vz)
sin_projected = np.abs(vx) / np.hypot(vx, vz)
sin2_polar = (vx**2 + vy**2) / (vx**2 + vy**2 + vz**2)
for limit in (0.2, 0.5, 0.8):
    # statistical error is about 0.001
    assert abs(np.average(sin_projected < limit, weights=weight) - limit) < 0.006
    assert abs(np.average(sin2_polar < limit, weights=weight) - limit) < 0.006


# ---- overlap of two unit-diameter disks: slope equals minus the chord ----
def disk_overlap_area(shift):
    top = np.sqrt(1 - shift**2) / 2
    return quad(lambda y: 2 * np.sqrt(0.25 - y * y) - shift, -top, top,
                epsabs=1e-12)[0]


for shift in (0.2, 0.5, 0.8):
    step = 1e-4
    slope = (disk_overlap_area(shift + step)
             - disk_overlap_area(shift - step)) / (2 * step)
    assert abs(slope + np.sqrt(1 - shift**2)) < 1e-6

# ---- the integrals used for the hole ----
for A in (0.3, 1.0, 4.0):
    numeric = quad(lambda u: np.sqrt(1 - u * u) / (u * u + A * A), 0, 1)[0]
    assert abs(numeric - np.pi / 2 * (np.sqrt(1 + A * A) / A - 1)) < 1e-8
    numeric = quad(lambda a: 1 / (A * A + np.sin(a) ** 2), 0, np.pi / 2)[0]
    assert abs(numeric - np.pi / (2 * A * np.sqrt(1 + A * A))) < 1e-8

# ---- a square hole is not the product of two trenches ----
square = square_by_surfaces(1.0)
assert abs(square - rectangle_by_overlap(1.0, 1.0)) < 1e-8
assert abs(square / hole_formula(1.0) - 1) > 0.1
# end loss of a very long trench is of order A / length
assert abs(rectangle_by_overlap(1.0, 1e4) / trench_formula(1.0) - 1) < 1e-3

# ---- particle simulation: direct flux, and equilibrium without reaction ----
for shape, formula, wall_area in (("trench", trench_formula, 2.0),
                                  ("hole", hole_formula, 4.0)):
    mean, error, _, _ = follow_atoms(shape, 2.0, 1.0, 1.0, 200000)
    assert abs(mean - formula(2.0)) < 5 * error
    fm, fe, wm, we = follow_atoms(shape, 2.0, 0.0, 0.0, 50000)
    assert abs(fm - 1.0) < 5 * fe
    assert abs(wm - wall_area * 2.0) < 5 * we

# ---- worked example: fluorine atoms etching silicon, rough parameters ----
width_nm, depth_nm = 100.0, 1000.0
pressure_mTorr, fluorine_mTorr, temperature = 20.0, 2.0, 400.0
react_floor, atoms_per_si = 0.5, 4
fluorine_mass_u, collision_diameter_nm = 18.998, 0.5
trench_length_nm, mask_nm, taper_deg = 5000.0, 200.0, 0.5

A = depth_nm / width_nm
T, H = trench_formula(A), hole_formula(A)
pascal = const.torr * 1e-3
kT = const.k * temperature
mass = fluorine_mass_u * const.atomic_mass
flux = fluorine_mTorr * pascal / np.sqrt(2 * np.pi * mass * kT)   # 1/(m2 s)
si_density = 8 / const.physical_constants["lattice parameter of silicon"][0] ** 3
open_rate = react_floor * flux / (atoms_per_si * si_density) * 1e9 * 60
free_path = kT / (np.sqrt(2) * np.pi * (collision_diameter_nm * 1e-9) ** 2
                  * pressure_mTorr * pascal)

print(f"largest relative error, formulas vs quadrature: {largest_error:.1e}")
print("A, direct flux trench, direct flux hole (fractions of open flux):")
for a in (0.5, 1.0, 2.0, 5.0, 10.0, 20.0):
    print(f"  {a:4.1f}  {trench_formula(a):.5f}  {hole_formula(a):.6f}")
print(f"A for 10% direct flux: trench {A_trench_10:.3f}, hole {A_hole_10:.3f}")
print(f"square hole at A=1: {square:.5f}; T squared: {hole_formula(1.0):.5f}")
print(f"width or diameter {width_nm:.0f} nm, depth {depth_nm:.0f} nm, A = {A:.1f}")
print(f"total pressure {pressure_mTorr:.0f} mTorr, atomic F {fluorine_mTorr:.0f} mTorr")
print(f"gas temperature {temperature:.0f} K, F mass {fluorine_mass_u:.3f} u")
print(f"floor reaction probability {react_floor}, F per Si {atoms_per_si}")
print(f"silicon atom density: {si_density * 1e-6:.3e} cm^-3")
print(f"open-wafer F flux: {flux * 1e-4:.3e} cm^-2 s^-1")
print(f"direct floor flux, trench: {T * flux * 1e-4:.3e} cm^-2 s^-1")
print(f"direct floor flux, hole:   {H * flux * 1e-4:.3e} cm^-2 s^-1")
print(f"etch rate, open wafer: {open_rate:.0f} nm/min")
print(f"etch rate from direct flux, trench: {T * open_rate:.1f} nm/min")
print(f"etch rate from direct flux, hole:   {H * open_rate:.2f} nm/min")
print(f"deep-limit errors at A=10: 1/(2A) {100 * (1 / (2 * A) / T - 1):.2f} %, "
      f"1/(4A^2) {100 * (1 / (4 * A * A) / H - 1):.2f} %")

print("floor arrival flux with diffuse wall re-emission (fraction of open):")
for react_wall, number in ((0.1, 400000), (0.01, 100000)):
    for shape, direct in (("trench", T), ("hole", H)):
        mean, error, _, _ = follow_atoms(shape, A, react_wall, react_floor, number)
        assert mean - direct > 3 * error
        print(f"  wall reaction {react_wall}: {shape} {mean:.4f} +- {error:.4f}, "
              f"{mean / direct:.1f} x direct")

finite = rectangle_by_overlap(A, trench_length_nm / width_nm)
print(f"trench only {trench_length_nm:.0f} nm long: direct flux {finite:.5f}, "
      f"change {100 * (finite / T - 1):.1f} %")
A_mask = (depth_nm + mask_nm) / width_nm
print(f"mask {mask_nm:.0f} nm thick: A = {A_mask:.1f}, change trench "
      f"{100 * (trench_formula(A_mask) / T - 1):.1f} %, "
      f"hole {100 * (hole_formula(A_mask) / H - 1):.1f} %")
floor_size = 1 - 2 * A * np.tan(np.radians(taper_deg))
print(f"wall taper {taper_deg} deg: floor {floor_size * width_nm:.1f} nm, change "
      f"trench {100 * (average_trench(A, floor_size) / T - 1):.3f} %, "
      f"hole {100 * (average_hole(A, floor_size) / H - 1):.3f} %")
for a in (1.0, A):
    places = np.array([0.0, 0.5])
    lt, lh = local_trench(places, a), local_hole(places, a)
    print(f"edge/center direct flux at A={a:.0f}: trench {lt[1] / lt[0]:.4f}, "
          f"hole {lh[1] / lh[0]:.4f}")
print(f"collision diameter {collision_diameter_nm} nm: like-molecule mean free path "
      f"{free_path * 1e3:.2f} mm, depth/path {depth_nm * 1e-9 / free_path:.1e}")
print("no test failed")
```

It prints:

```
largest relative error, formulas vs quadrature: 3.6e-15
A, direct flux trench, direct flux hole (fractions of open flux):
   0.5  0.61803  0.381966
   1.0  0.41421  0.171573
   2.0  0.23607  0.055728
   5.0  0.09902  0.009805
  10.0  0.04988  0.002488
  20.0  0.02498  0.000624
A for 10% direct flux: trench 4.950, hole 1.423
square hole at A=1: 0.19982; T squared: 0.17157
width or diameter 100 nm, depth 1000 nm, A = 10.0
total pressure 20 mTorr, atomic F 2 mTorr
gas temperature 400 K, F mass 18.998 u
floor reaction probability 0.5, F per Si 4
silicon atom density: 4.994e+22 cm^-3
open-wafer F flux: 8.059e+17 cm^-2 s^-1
direct floor flux, trench: 4.020e+16 cm^-2 s^-1
direct floor flux, hole:   2.005e+15 cm^-2 s^-1
etch rate, open wafer: 1210 nm/min
etch rate from direct flux, trench: 60.4 nm/min
etch rate from direct flux, hole:   3.01 nm/min
deep-limit errors at A=10: 1/(2A) 0.25 %, 1/(4A^2) 0.50 %
floor arrival flux with diffuse wall re-emission (fraction of open):
  wall reaction 0.1: trench 0.1292 +- 0.0007, 2.6 x direct
  wall reaction 0.1: hole 0.0088 +- 0.0002, 3.5 x direct
  wall reaction 0.01: trench 0.3210 +- 0.0024, 6.4 x direct
  wall reaction 0.01: hole 0.1017 +- 0.0015, 40.9 x direct
trench only 5000 nm long: direct flux 0.04360, change -12.6 %
mask 200 nm thick: A = 12.0, change trench -16.6 %, hole -30.5 %
wall taper 0.5 deg: floor 82.5 nm, change trench 0.040 %, hole 0.079 %
edge/center direct flux at A=1: trench 0.7906, hole 0.7322
edge/center direct flux at A=10: trench 0.9963, hole 0.9950
collision diameter 0.5 nm: like-molecule mean free path 1.86 mm, depth/path 5.4e-04
no test failed
```
